Tinkham's terahertz transmission formula for a thin conducting film on a substrate

In the first pulse transmitted by a GaAs wafer, a 200 nm film of doped GaAs reduces the amplitude at 1 THz to 0.639 of its value for the bare wafer. Suppose this ratio is read as attenuation inside the film, exp(−d/ℓ). It then gives a field penetration depth ℓ = 200 nm/0.448 = 446 nm. The model film that produces the ratio has a penetration depth of 2043 nm, which would lower the field to only exp(−200/2043) = 0.907. The reading is wrong by more than a factor of four because the film acts mainly through its boundary conditions: its current radiates, and that radiation opposes the incident wave. To obtain a conductivity from the ratio, this radiation must be calculated.

1. A conducting sheet in vacuum

Take one Fourier component exp(−iωt) of the pulse, at normal incidence along +z, with E along x and H along y. The response is linear, so components can be treated separately. The x component of Ampère's law is

−∂H/∂z = J + ∂D/∂t.

Integrate it across a sheet of negligible thickness. The displacement term vanishes with the thickness, but the integral of J is the sheet current GE, where G is the sheet conductance. Hence

H(0−) − H(0+) = GE.

Faraday's law contains no such surface term, so E is continuous.

Let the incident, reflected and transmitted electric amplitudes be 1, r and t. With Z0 = 1/(ε0c) = 376.73 Ω and h = Z0H, a vacuum wave travelling along +z has h = E, and one travelling along −z has h = −E. With s = Z0G the two conditions read

1 + r = t
(1 − r) − t = st.

The first gives r = t − 1. Inserting it in the second gives 2 − 2t = st, so

t = 2/(2 + s).

Limits. For s → 0 the sheet disappears and t → 1. For s → ∞ it becomes a mirror, with t → 0 and r → −1. For real s the absorbed fraction of the power is st² = 4s/(2 + s)². Adding r² = s²/(2 + s)² and t² = 4/(2 + s)² gives (s² + 4s + 4)/(2 + s)² = 1, so energy is conserved.

2. Different media on the two sides

Now let the wave arrive in a medium of real index n1 and leave into a substrate of real index n3, both non-magnetic. A wave along ±z in index n has h = ±nE. The conditions become

1 + r = t
n1(1 − r) − n3t = st.

Substituting r = t − 1 gives 2n1 − n1t − n3t = st, and therefore

t = 2n1/(n1 + n3 + s).

The bare surface has s = 0 and t_ref = 2n1/(n1 + n3). Dividing the two,

T = t/t_ref = (n1 + n3)/(n1 + n3 + s),  s = Z0σd.

This is the Tinkham formula. Here G = σd for a uniform film of conductivity σ and thickness d; section 3 justifies that replacement.

Limits. A weakly conducting film gives T ≈ 1 − s/(n1 + n3), so the relative change of field is proportional to the sheet conductance. A strongly conducting one gives T ≈ (n1 + n3)/s. Energy is again conserved, now for complex s. From 1/t = (n1 + n3 + s)/(2n1) and Re t = |t|² Re(1/t) one has 2n1 Re t = |t|²(n1 + n3 + Re s). Then

n1(1 − |r|²) = n1(2 Re t − |t|²) = (n3 + Re s)|t|².

The right side is the power carried into the substrate plus the Joule heat, in the same units as the incident power n1. The imaginary part of s shifts the phase and changes |t|, but enters the heat only through |t|².

3. From a sheet to a film

Let the film occupy 0 < z < d, with background permittivity ε_b (bound charges) and a local conductivity σ(z) (free carriers). With k0 = ω/c, Maxwell's equations are

dE/dz = ik0h
dh/dz = (ik0ε_b − Z0σ)E.

The first is ∂E/∂z = iωμ0H with μ0 = Z0/c. The second is Ampère's law with D = ε0ε_bE and ε0Z0 = 1/c.

Put z = ud and q = k0d. Then

dE/du = iqh
dh/du = (iqε_b − Z0σd)E.

Let q → 0 while Z0σd is held fixed. The coefficients stay bounded, so h stays bounded and E changes by an amount of order q. To leading order E can be taken out of the integral of the second equation:

h(0) − h(d) = E Z0∫σ dz.

These are the sheet conditions, with s = Z0∫σ dz. The formula therefore measures the sheet conductance; how the conductivity is distributed over depth drops out at leading order.

This limit was tested by direct integration of Maxwell's equations for n1 = 1 and 1.5, with n3 = 3.1, ε_b = 9 and s = 2 + 1.3i. At q = 10⁻⁵ a conductivity rising linearly from zero, with the same integral, gave the T of the formula to within one part in 10⁴. For the uniform film, halving q from 2×10⁻⁵ halved the error, the ratio being 2 to within 0.01.

4. A substrate of finite thickness

A real wafer of thickness L has a back face. For equal wafers, the first pulse through the sample and the first pulse through the reference both acquire the factor exp(in3k0L) and the same transmission factor at the back face. These cancel, leaving T.

Later pulses do not cancel. Take the same medium n1 behind the wafer. A wave inside the substrate reflects from the back face with

r_back = (n3 − n1)/(n3 + n1).

For its reflection at the film, send a unit wave along −z from the substrate. The field at the film is 1 + r, the value of h on the outer side is −n1(1 + r), and on the substrate side it is n3(r − 1). The jump condition gives

−n1(1 + r) − n3(r − 1) = s(1 + r),

so n3(1 − r) = (n1 + s)(1 + r), and

r_front = (n3 − n1 − s)/(n3 + n1 + s).

Each round trip multiplies the pulse by r_back r_front P, with P = exp(2in3k0L). For the bare wafer r_front becomes r_back. Summing both geometric series gives the ratio without a time gate:

T_all = T (1 − r_back²P)/(1 − r_back r_front P).

The gate must end before the first echo, which follows the main pulse by 2n3L/c. This works if the pulse and the film's response are short compared with that delay. Limit: for s = 0 the two series agree and T_all = T = 1, so echoes distort the ratio only through the film's change of r_front.

5. The first correction in thickness

For a uniform film define n_f² = ε_b + iσ/(ε0ω) and δ = n_f k0d. The second Maxwell equation is then dh/dz = ik0n_f²E, because ik0·iσ/(ε0ω) = −Z0σ. The solution with E = t and h = n3t at z = d has, at z = 0,

E(0) = t[cos δ − i(n3/n_f) sin δ]
h(0) = t[n3 cos δ − in_f sin δ].

At the front face E(0) = 1 + r and h(0) = n1(1 − r), so n1E(0) + h(0) = 2n1. Thus t = 2n1/D, with

D = (n1 + n3) cos δ − i(n_f + n1n3/n_f) sin δ.

Expand at fixed s. Since σk0d/(ε0ω) = s,

δ² = ε_bq² + iqs.

The conductivity makes δ² first order in q, so the cosine contributes as well:

cos δ = 1 − iqs/2 + O(q²)
−in_f sin δ = −in_f²q (sin δ/δ) = (s − iqε_b)(1 − iqs/6) + O(q²) = s − iq(ε_b + s²/6) + O(q²)
−i(n1n3/n_f) sin δ = −iqn1n3 + O(q²).

Adding these,

D = n1 + n3 + s − iq[ε_b + n1n3 + (n1 + n3)s/2 + s²/6] + O(q²).

In the reference the layer 0 < z < d is filled with medium n1, which multiplies t_ref by exp(in1q). Hence (n1 + n3)/T = D exp(in1q). The exponential adds iqn1(n1 + n3 + s) at first order, and the terms in n1n3 cancel:

(n1 + n3)/T = n1 + n3 + s − iqB + O(q²)
B = ε_b − n1² + (n3 − n1)s/2 + s²/6.

Limits. If s = 0 and ε_b = n1², the film is more of the incident medium and B = 0. If s = 0 and ε_b = n3², the film is extra substrate. Then T must be exp[i(n3 − n1)q], whose reciprocal times n1 + n3 is n1 + n3 − iq(n3² − n1²) to first order, as found. In the direct integrations of section 3, the coefficient obtained at q = 10⁻⁵ agreed with B to within 0.1 %.

6. Inversion, and what limits it

Solving the formula for the conductivity,

σ = (n1 + n3)(1/T − 1)/(Z0d).

Applied to a film of finite thickness, this returns, to first order in q, s − iqB in place of s. Prediction of T requires q|B| ≪ |n1 + n3 + s|, whereas extraction of σ requires the stricter q|B| ≪ |s|.

With the reference of section 5, in which medium n1 takes the place of the film, thinning the film at fixed σ does not remove the second error, because s shrinks with d too. As d → 0, B → ε_b − n1², and the extracted value tends to

σ − iωε0(ε_b − n1²).

What remains is the displacement current of the film's background in excess of that in medium n1, which must be small compared with the free-carrier current or be added back. The excess depends on the reference. If the reference wafer is as thick as film and substrate together, t_ref carries exp(in3q) in place of exp(in1q), and the same steps give B → ε_b − n3² as d → 0, which vanishes when the film's background equals that of the substrate.

Errors in T are also amplified. From n1 + n3 + s = (n1 + n3)/T, a small change gives δs = −(n1 + n3 + s) δT/T. The relative error of σ is thus |n1 + n3 + s|/|s| times that of T, which is large for weakly conducting films.

One such error comes from unequal wafers. If the sample wafer is thicker by ΔL, compare both fields at a common plane behind them. The sample has crossed ΔL of substrate where the reference has crossed ΔL of medium n1, so

T_meas = T exp[i(n3 − n1)k0ΔL].

7. Numbers for a doped GaAs film

Take a 200 nm n-type layer on a 500 µm semi-insulating GaAs wafer in air. The rough inputs are a density n = 10¹⁸ cm⁻³, a mobility μ = 3000 cm²/Vs, an effective mass m = 0.067 electron masses and ε_b = 12.9. The substrate index is n3 = √12.9 = 3.592.

The Drude model is σ = σ0/(1 − iωτ), with σ0 = neμ = 480.7 S/cm and τ = mμ/e = 114.3 fs. At 1 THz, ωτ = 0.718, so

σ = 480.7(1 + 0.718i)/(1 + 0.718²) = 317.1 + 227.7i S/cm
s = Z0σd = 2.390 + 1.716i
T = 4.592/(6.981 + 1.716i) = 0.620 − 0.152i.

Thus |T| = 0.639 and the phase is −13.8°. With exp(−iωt) a delay gives a positive phase, so this is a phase advance relative to the reference. It comes from σ2 > 0, the inertia of the carriers.

A simulated pulse with spectrum f² exp[−(f/1 THz)²] was sent through the complete stack and gated before the first echo. With the film made 100 times thinner at the same sheet conductance, the ratio agreed with the formula to within 5×10⁻⁴ at 0.5, 1 and 2 THz. For the actual 200 nm film the simulation gives:

0.5 THz: |T| = 0.582, phase −8.13° (formula 0.582, −8.40°)
1 THz: |T| = 0.639, phase −13.28° (formula 0.639, −13.81°)
2 THz: |T| = 0.764, phase −15.31° (formula 0.763, −16.39°)

The discrepancy is mostly in phase. At 1 THz, q = 0.00419 and B = 15.46 + 3.59i, so −iqB = 0.015 − 0.065i. Divided by 6.981 + 1.716i this is almost purely imaginary, of size 0.0093, or 0.53°. Relative to |s| the same term is 2.3 %. In the limit d → 0 at fixed σ it would still be 0.00419 × 11.9/2.94 = 1.7 %.

For a Drude film the real and imaginary parts σ1 and σ2 give τ = σ2/(ωσ1) and σ0 = |σ|²/σ1. If the mass is known, μ = eτ/m and n = σ0/(eμ). Inverting the simulated 1 THz ratio gives 319.1 + 219.1i S/cm, a mobility of 2869 cm²/Vs (4.4 % below the input) and a density of 1.02×10¹⁸ cm⁻³ (2 % above it).

A wafer mismatch does more damage. For ΔL = 1 µm the added phase is 3.11°. Applied to the ideal T, with everything else fixed, it changes the extracted conductivity to 328.1 + 177.1i S/cm. The apparent mobility falls to 2255 cm²/Vs, 25 % too low, and the density rises to 1.17×10¹⁸ cm⁻³, 17 % too high. The wafer thickness difference must therefore be measured and its phase removed, even when it is a small fraction of 500 µm.

The echo delay is 11.98 ps. At 1 THz the first echo has 0.319 of the main pulse's spectral amplitude in the reference and, by the sheet formula of section 4, 0.136 in the sample; the second value varies with frequency because s does. Without the gate, the ratio between 0.9 and 1.1 THz departs from the formula by up to 41 % of the formula's value.

8. The model beside a real layer

The density and mobility are rough typical values for doped GaAs at 300 K, but a real surface can deplete part of the layer. With a rough surface barrier of 0.7 V, the depletion estimate √(2ε_bε0V/(en)) is 32 nm, or 16 % of the film. If the remaining material is unchanged, the sheet conductance and the density inferred with the nominal thickness fall by 16 %, while the mobility stays the same because σ1 and σ2 scale together. The Fermi energy estimated at zero temperature is 54 meV, against a thermal energy of 26 meV, so the electrons are degenerate to a moderate extent. A rough nonparabolic estimate at this Fermi energy raises their mass by 7 %, and the thermal spread of energies at 300 K raises it further; using the band-edge mass of the same temperature would then overstate the mobility by about 7 % or more. The value 0.067 used here is the low-temperature band-edge mass; at 300 K it is nearer 0.063, so relative to 0.067 the net overstatement is smaller, a few per cent. The mean free path at the Fermi speed is 61 nm, not negligible beside 200 nm, so surface scattering may make G/d differ from the bulk conductivity. The formula for G survives this, because the field changes by only about 2 % across the film and the total current is still proportional to it. Linear response also needs a weak field: at 0.1 kV/cm in the film the steady drift speed would be 0.6 % of the Fermi speed, but strong terahertz pulses can leave this regime. The numerical output lists the values used here.

Numbers as computed

```
Free-space impedance Z0: 376.73 ohm
Electron density (input): 1e+18 cm^-3
Mobility (input): 3000 cm2/Vs
Effective mass (input): 0.067 m_e
Film permittivity (input): 12.9
Substrate index: 3.592
Film thickness (input): 200 nm
Substrate thickness (input): 500 um
Scattering time: 114.3 fs
DC conductivity: 480.7 S/cm
DC sheet resistance: 104 ohm
omega*tau at 1 THz: 0.718
Conductivity at 1 THz: 317.1381 +227.7209i S/cm
s = Z0*sigma*d at 1 THz: 2.3895 +1.7158i
T at 0.5 THz, formula: |T| = 0.5824, phase = -8.400 deg
T at 0.5 THz, gated simulation: |T| = 0.5824, phase = -8.130 deg
T at 1 THz, formula: |T| = 0.6387, phase = -13.808 deg
T at 1 THz, gated simulation: |T| = 0.6388, phase = -13.278 deg
T at 2 THz, formula: |T| = 0.7629, phase = -16.390 deg
T at 2 THz, gated simulation: |T| = 0.7640, phase = -15.314 deg
T at 1 THz, formula: 0.6203 -0.1524i
k0*d at 1 THz: 0.004192
First-order bracket B: 15.4574 +3.5900i
k0*d*|B|/|n1+n3+s|: 0.9253 %
k0*d*|B|/|s|: 2.261 %
Field change across film: 2.038 %
Field penetration depth in film material: 2043 nm
Conductivity extracted from simulation: 319.0820 +219.1084i S/cm
Density extracted from simulation: 1.022e+18 cm^-3
Mobility extracted from simulation: 2869 cm2/Vs
Echo delay: 11.98 ps
First echo/main amplitude, reference: 0.3186
First echo/main amplitude, film formula: 0.1356
Largest ungated error in T, 0.9-1.1 THz: 40.68 %
Substrate mismatch (input): 1 um
Phase from mismatch at 1 THz: 3.112 deg
Conductivity with mismatch: 328.1346 +177.0824i S/cm
Density with mismatch: 1.173e+18 cm^-3
Mobility with mismatch: 2255 cm2/Vs
Surface barrier (rough input): 0.7 V
Surface depletion width: 31.6 nm
Depleted share of film: 15.8 %
Temperature (input): 300 K
Thermal energy: 25.9 meV
Zero-temperature Fermi energy: 54.4 meV
Band gap (rough input): 1.42 eV
Nonparabolic mass rise, rough estimate: 6.7 %
Mean free path at Fermi speed: 61.1 nm
Terahertz field in film (input): 0.1 kV/cm
DC drift speed/Fermi speed: 0.56 %
```
